# Stress-free bending of a plate with a linear lattice-parameter gradient

**1. A strip seen from the side**

Take a long strip of thickness $h$ with depth coordinate $-h/2<z<h/2$, and regard it as a stack of fibres. The fibre at height $z$ has natural length $\ell(1+gz)$, so the upper fibres are longer if $g>0$. Lay the fibres on concentric arcs that subtend an angle $\theta$, with the middle fibre at radius $\rho$. The arc at height $z$ has length

$$(\rho+z)\theta=\rho\theta\left(1+\frac{z}{\rho}\right). \tag{1}$$

With $\rho\theta=\ell$ and $1/\rho=g$, every fibre has its natural length. The strip bends with its long-fibre side outermost, and no fibre is stretched.

If the thickness direction dilates by the same factor, the radius becomes $\rho+z+gz^2/2=\rho(1+gz+g^2z^2/2)$ for $\rho=1/g$. The fibres are then wrong by a strain of about $(gz)^2/2$, which is tiny and does not grow with the length of the strip. A plate must bend about two axes at once. It can do so without stress to first order in $g$, but its second-order error does grow with its width.

**2. The plate in linear elasticity**

Let the natural lattice parameter be $a(z)=a_0[1+f(z)]$, where $a_0$ is the value at mid-plane and $f$ is the misfit strain. The dilation is the same along all three axes. The lattice is coherent, and the plate carries no load and no surface stress. Strains and rotations are small, so the total strain is

$$e_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i), \tag{2}$$

where $u_i$ is the displacement from a flat reference plate with lattice parameter $a_0$ throughout. Stress is produced by the elastic part $e_{ij}-f\delta_{ij}$. For a stable crystal the stiffness is positive definite, so zero stress means

$$e_{ij}=f(z)\,\delta_{ij}. \tag{3}$$

Whether a displacement with this strain exists is a question of geometry. From (2), by writing out the terms,

$$\partial_i\partial_ju_k=\partial_ie_{jk}+\partial_je_{ik}-\partial_ke_{ij}. \tag{4}$$

Equation (2) also gives the identity

$$\partial_z^2e_{xx}+\partial_x^2e_{zz}-2\partial_x\partial_ze_{xz}=0, \tag{5}$$

because the first two terms are $\partial_x\partial_z(\partial_zu_x+\partial_xu_z)$, which is what the third removes. Putting (3) into (5) leaves $f''=0$. Within linear elasticity, a profile that is not linear cannot relax completely.

Let $f=gz$. The constant part is absent because $a_0$ is the mid-plane value. Equation (4) becomes

$$\partial_i\partial_ju_k=g(\delta_{iz}\delta_{jk}+\delta_{jz}\delta_{ik}-\delta_{kz}\delta_{ij}). \tag{6}$$

All second derivatives are constants, so $u$ is quadratic. For $u_x$ the non-zero one is $\partial_x\partial_zu_x=g$. For $u_y$ it is $\partial_y\partial_zu_y=g$. For $u_z$ they are $\partial_z^2u_z=g+g-g=g$ and $\partial_x^2u_z=\partial_y^2u_z=-g$. Integration, with rigid motion set aside, gives

$$u_x=gxz,\qquad u_y=gyz,\qquad u_z=\tfrac g2(z^2-x^2-y^2). \tag{7}$$

The normal strains are all $gz$. The shear $e_{xz}=\tfrac12(gx-gx)$ vanishes, as does $e_{yz}$, and $e_{xy}=0$. Condition (3) therefore holds at every point. Counting a dome towards $+z$ as positive, the curvatures are

$$\kappa_x=-\partial_x^2u_z=g,\qquad \kappa_y=-\partial_y^2u_z=g. \tag{8}$$

The plate is a shallow spherical dome, and its convex face has the larger lattice parameter.

The elastic energy is non-negative and is zero for (7), so this is a minimum. Any other zero-energy state has the same strain. The difference of the two displacements then has zero strain, and by (4) its second derivatives vanish. What remains is a translation plus a linear field with antisymmetric gradient, which is an infinitesimal rotation. The shape is therefore unique up to rigid motion.

The stiffness entered only through its positivity. It may be anisotropic and may vary with depth. The lateral faces need no boundary layer, since their traction vanishes with the stress. As a test, the energy of a block $10h$ wide was minimised over quartic polynomial displacements, with a randomly chosen triclinic stiffness that varied with depth. Both curvatures came out as $1.00000000\,g$, and the remaining energy was zero to rounding.

**3. Profiles that are not linear**

Consider a thin plate of uniform cubic crystal with $z$ along a cube axis, away from its edges by a few thicknesses. The faces are free, so $\sigma_{zz}=0$. If the elastic in-plane strain is $\varepsilon$ in both directions, the normal strain $\varepsilon_z$ obeys $2C_{12}\varepsilon+C_{11}\varepsilon_z=0$. The in-plane stress is then

$$\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_z=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}. \tag{9}$$

The energy density is $\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2$. In plate theory the total in-plane strain is linear in depth, $\varepsilon_0+\kappa z$, so the energy per area is

$$U=M\int_{-h/2}^{h/2}(\varepsilon_0+\kappa z-f)^2\,dz. \tag{10}$$

Setting $\partial U/\partial\varepsilon_0=0$ makes $\varepsilon_0$ the mean of $f$, since $\int z\,dz=0$. Setting $\partial U/\partial\kappa=0$, with $\int z^2dz=h^3/12$, gives

$$\kappa=\frac{12}{h^3}\int_{-h/2}^{h/2}f(z)\,z\,dz. \tag{11}$$

The curvature is the slope of the least-squares line through the profile. The departure from that line remains as elastic strain.

For $f=gz$, (11) returns $\kappa=g$. Now compare two equal layers with misfits $\pm\Delta/2$. Each half contributes $(\Delta/2)(h^2/8)$ to the integral, so $\kappa=3\Delta/(2h)$. This exceeds the value $\Delta/h$ of a linear grade with the same total misfit $\Delta$. The bilayer bends more but keeps stress, while the graded plate bends less and loses it.

For an added parabolic part $qz^2$, the integrand in (11) is odd and the curvature does not change. The best constant is $qh^2/12$, and the mean energy density left is

$$Mq^2\left\langle\left(z^2-\frac{h^2}{12}\right)^2\right\rangle=Mq^2\left(\frac{h^4}{80}-\frac{h^4}{144}\right)=\frac{Mq^2h^4}{180}. \tag{12}$$

The three-dimensional minimisation, for a block $20h$ wide and again with quartic displacements, gave 0.999 of this energy and left the curvature at $g$. Such smooth displacements cannot follow the stress relief within about one thickness of the lateral faces, so this tests the interior only. The true energy of the block is lower by a fraction of order $h$ divided by its width.

**4. Why the relaxation is first order**

Suppose the plate could reach its natural lengths exactly. Each surface $z=\text{const}$ would carry the metric $(1+gz)^2(dx^2+dy^2)$. This is a uniformly scaled plane, so its Gaussian curvature, which depends on lengths within the surface alone, is zero.

The bending of the same surface follows from its neighbours. On moving outward by $dn$ from a surface with principal curvature $k$, an arc along that direction lengthens by the factor $1+k\,dn$. Here $dn=(1+gz)dz$, so in both directions

$$k=\frac{d\ln(1+gz)}{dn}=\frac{g}{(1+gz)^2}. \tag{13}$$

In ordinary space the Gaussian curvature equals the product of the principal curvatures, $g^2/(1+gz)^4$. This contradicts the value zero. The natural lengths do not fit into flat space, and the misfit is of order $g^2$. Some stress must remain, and its growth with plate size sets the meaning of "small deflection".

**5. Stress and curvature loss in a disc**

Take a disc of radius $R\gg h$ with small slopes. For this estimate let it be elastically isotropic, with Young modulus $E$, Poisson ratio $\nu$ and $M=E/(1-\nu)$. Let $w$ be the mid-plane deflection. A sloping line element is longer than its projection, so the mid-plane strains are

$$e_{xx}=\partial_xu_x+\tfrac12w_x^2,\quad e_{yy}=\partial_yu_y+\tfrac12w_y^2,\quad \gamma=\partial_yu_x+\partial_xu_y+w_xw_y, \tag{14}$$

where subscripts on $w$ are derivatives. In the combination below, $u_x$ and $u_y$ cancel, as do the third derivatives of $w$:

$$\partial_y^2e_{xx}+\partial_x^2e_{yy}-\partial_x\partial_y\gamma=w_{xy}^2-w_{xx}w_{yy}=-K. \tag{15}$$

Here $K$ is the Gaussian curvature at small slope. In-plane equilibrium is satisfied by $\sigma_{xx}=\Phi_{yy}$, $\sigma_{yy}=\Phi_{xx}$, $\sigma_{xy}=-\Phi_{xy}$. Hooke's law gives $Ee_{xx}=\Phi_{yy}-\nu\Phi_{xx}$, $Ee_{yy}=\Phi_{xx}-\nu\Phi_{yy}$ and $E\gamma=-2(1+\nu)\Phi_{xy}$. In (15) the terms in $\nu$ cancel, leaving

$$\nabla^4\Phi=-EK. \tag{16}$$

Take $K$ uniform. Since $\nabla^4r^4=64$ and $\nabla^4r^2=0$, a solution is $\Phi=-(EK/64)(R^2-r^2)^2$. The radial and hoop stresses are $\sigma_r=\Phi'/r$ and $\sigma_\theta=\Phi''$:

$$\sigma_r=\frac{EK}{16}(R^2-r^2),\qquad \sigma_\theta=\frac{EK}{16}(R^2-3r^2). \tag{17}$$

The radial stress vanishes at the free edge, as it must. The centre is in tension and the rim in hoop compression, because a flat disc has too much rim to fit a dome.

For the energy, put $s=r^2/R^2$, so that an area average is $\int_0^1ds$. The averages of $(1-s)^2$ and $(1-3s)^2$ are $1/3$ and $1$, and that of $(1-s)(1-3s)$ is $1-2+1=0$. The energy density $(\sigma_r^2+\sigma_\theta^2-2\nu\sigma_r\sigma_\theta)/2E$ therefore averages to

$$\frac{1}{2E}\left(\frac{EKR^2}{16}\right)^2\frac43=\frac{EK^2R^4}{384}. \tag{18}$$

For a dome of uniform curvature, $K=\kappa^2$. By (10) with $f=gz$, the bending energy per area is $Mh^3(\kappa-g)^2/12$. The total is

$$U=\frac{Mh^3}{12}(\kappa-g)^2+\frac{EhR^4}{384}\kappa^4. \tag{19}$$

Its derivative is $Mh^3(\kappa-g)/6+EhR^4\kappa^3/96=0$. Multiplying by $6/(Mh^3)$ and using $E/M=1-\nu$,

$$\kappa\left[1+(1-\nu)\left(\frac{\kappa R^2}{4h}\right)^2\right]=g. \tag{20}$$

A small loss of curvature thus requires $(gR^2/4h)^2\ll1$. The remaining stress falls more slowly. By (17) with $K=g^2$, the hoop stress at the rim has the magnitude $(1-\nu)gR^2/(4h)$ relative to the face stress $Mgh/2$ of a plate held flat, which is of first order in the same ratio. As the edge deflection is $gR^2/2$, it must be small compared with about twice the thickness. A small slope $gR$ is not enough: for $R\gg h$ a plate can have a small slope and still violate this condition.

The assumption of uniform curvature does not spoil the leading correction. Let $F(g)$ be the minimum energy per area over all shapes, and $\bar\kappa$ the area mean of $(\kappa_x+\kappa_y)/2$. At a minimum, changes of shape do not contribute to $dF/dg$. The explicit $g$ in the bending energy gives

$$\frac{dF}{dg}=-\frac{Mh^3}{6}(\bar\kappa-g). \tag{21}$$

To leading order $F=EhR^4g^4/384$, the membrane energy at $\kappa=g$. Shape changes are driven by forces of order $g^3$ and lower $F$ by order $g^6$. Differentiating gives $\bar\kappa-g=-(1-\nu)g^3R^4/(16h^2)$, in agreement with (20). For an axisymmetric disc, the divergence theorem makes $\bar\kappa$ the edge slope divided by $R$.

A numerical solution of the nonlinear axisymmetric plate tests this. At $gR^2/h=0.1$ and $\nu=0.27$ it gives a relative loss of mean curvature of $4.555\times10^{-4}$, against $4.558\times10^{-4}$ from (20). The local loss is not uniform. Integrating the moment balance with the stress (17) shows that, to leading order, the centre loses $2+\nu$ times the mean.

**6. From dome to roll**

A roll has $K=0$ and avoids the membrane energy. To see when this pays, let $\kappa_x$ and $\kappa_y$ be uniform but different. With $D=Eh^3/[12(1-\nu^2)]$, isotropic plane-stress elasticity gives

$$U=\frac D2\left[a^2+b^2+2\nu ab\right]+\frac{EhR^4}{384}(\kappa_x\kappa_y)^2, \tag{22}$$

where $a=\kappa_x-g$ and $b=\kappa_y-g$. The membrane term depends on $K=\kappa_x\kappa_y$ alone, because (16) and the free-edge condition do. With $c=EhR^4/192$, the conditions for a stationary energy are

$$D(a+\nu b)+cK\kappa_y=0,\qquad D(b+\nu a)+cK\kappa_x=0. \tag{23}$$

Their difference is $(\kappa_x-\kappa_y)[D(1-\nu)-cK]=0$. Either the curvatures are equal, which is the dome, or

$$K=\frac{D(1-\nu)}{c}=\frac{16h^2}{(1+\nu)R^4}. \tag{24}$$

Let $S=\kappa_x+\kappa_y$. The sum of (23) is $D(1+\nu)(S-2g)+cKS=0$. Inserting $cK=D(1-\nu)$ gives $2S=2(1+\nu)g$, so $S=(1+\nu)g$. Two real curvatures need $S^2\ge4K$, that is

$$\frac{gR^2}{h}\ge\frac{8}{(1+\nu)^{3/2}}. \tag{25}$$

The dome loses stability at the same point. With $\kappa_x=\kappa+t$ and $\kappa_y=\kappa-t$, the energy changes by $[D(1-\nu)-c\kappa^2]t^2$ to second order in $t$, and the bracket changes sign when $\kappa^2$ reaches (24).

Direct minimisation of (22) at $\nu=0.27$ agrees. With $gR^2/h$ 3% below the threshold, $\kappa_xR^2/h$ and $\kappa_yR^2/h$ are both 3.488. At 3% above they are 4.532 and 2.780. The threshold remains an estimate, because the true curvatures need not be uniform.

In this uniform-curvature model $K\to0$ for a very wide plate, and one curvature tends to $(1+\nu)g$ while the other tends to zero. The elastic strains are then $\nu gz$ across the roll and $-gz$ along its axis. The stress across vanishes and that along the axis is $-Egz$. At the free ends of the roll the axial stress must fall to zero, so these values describe only the region away from the edges, and a plate of finite width can be curved noticeably less than the limit. In the limit the roll is curved more strongly than $g$ about one axis, and it is not stress-free.

**7. A graded germanium–tin disc**

Tin enlarges the germanium lattice, so a composition gradient supplies the misfit gradient. Consider a released Ge$_{1-x}$Sn$_x$ disc with $h=200$ nm and $R=3\ \mu$m, in which $x$ rises linearly from 0 to 0.01. For the example, lattice parameters of 0.566 nm for Ge and 0.649 nm for Sn are assumed. They are rough inputs, so the results below are good to two figures at best, and further digits only let the arithmetic be followed. Linear interpolation gives 0.566830 nm at the top and 0.566415 nm at mid-plane. The misfit across the plate and the curvature are

$$\frac{0.000830}{0.566415}=0.1465\%,\qquad g=\frac{0.001465}{200\ \text{nm}}=7.33\times10^{-6}\ \text{nm}^{-1}. \tag{26}$$

This is 7.33 mm$^{-1}$, a radius of curvature of 136 $\mu$m. The edge lies $gR^2/2=33$ nm below the centre, and its slope is 0.022.

With rough stiffnesses $C_{11}=130$, $C_{12}=48$ and $C_{44}=67$ GPa, (9) gives $M=143$ GPa. Held flat at its mean lattice parameter, the disc would carry $M\times0.1465\%/2=104$ MPa at each face, compressive at the top. Freedom to bend removes this stress to first order.

The second-order stress follows from $gR^2/h=0.330$, so that $(gR^2/4h)^2=0.0068$. Using $E=104$ GPa and $\nu=0.27$ for the $\langle100\rangle$ directions, (17) gives 3 MPa at the centre and $-6$ MPa of hoop stress at the rim. Cubic anisotropy raises both by 14%, from 3.1 to 3.6 MPa at the centre and from $-6.3$ to $-7.2$ MPa at the rim. The nonlinear isotropic plate loses 0.485% of its mean curvature, and (20) predicts 0.489%. At the centre the loss is 1.1%. Enlarging the numerical basis from 5 to 7 terms shifts the curvature ratio by $1.5\times10^{-11}$. Cubic anisotropy raises the leading-order mean loss from 0.50% to 0.57%. By (25), at this thickness and gradient, the dome would lose its axial symmetry and begin to roll near $R=12\ \mu$m. Non-uniform curvature and cubic anisotropy, both left out of (25), can move this radius by a few per cent.

Other departures can be sized in the same way. The first two below change the curvature more than the finite deflection does:

- **Lattice bowing.** An added term $0.004\,x(1-x)$ nm, a rough size, raises the curvature by 4.8% at fixed end compositions.
- **Surface stress.** A difference $\Delta s$ between the faces exerts a moment $\Delta s\,h/2$ per unit length, resisted by $Mh^3\kappa/12$. The curvature change is $6\Delta s/(Mh^2)$, or 1.4% of $g$ for an illustrative 0.1 N/m. It scales with $\Delta s$, so an oxide on one face could matter much more.
- **Profile shape.** If the misfit at mid-depth departs from the straight line by $d$, equal to 5% of the total misfit, and the departure is parabolic, its mean is $2d/3$. The faces keep an elastic strain of magnitude $2d/3$, which is a stress of $2Md/3=7$ MPa, and the curvature is unchanged.
- **Temperature.** A difference in thermal expansion of roughly $10^{-6}$ K$^{-1}$ between the elements changes the misfit by 0.2% of its own value over 300 K.

The coherent lattice must also survive growth. Suppose the layer is grown on germanium, with its bottom matched to the substrate. A misfit dislocation at height $p$ above the bottom relieves the stress above it. For a 60-degree dislocation with Burgers vector of length $b=0.40$ nm, the in-plane edge component is $b/2$, so the work gained per unit length is $Mg(b/2)(h^2-p^2)/2$. Set against this is the logarithmic line energy of isotropic elasticity, $\frac{Gb^2(1-\nu/4)}{4\pi(1-\nu)}\left[\ln\frac{h-p}{b}+1\right]$ with $G=E/[2(1+\nu)]$, taken here as a rough estimate. The largest ratio of work to line energy for $p$ between 0 and $0.9h$ is 0.87. From there to one Burgers vector below the top face the ratio is smaller, and still closer to the face the logarithmic formula fails. With elastic constants averaged over crystal directions ($G=55$ GPa, $\nu=0.21$) in the line energy, the largest ratio is about 0.7. A ratio below one favours a coherent layer, but for so rough an estimate these values are too close to one to be a guarantee. The core term alone matters at this level: without the $+1$ in the bracket the two ratios rise to about 1.0 and 0.8.

The example stops at 1% tin. At fixed thickness and radius, a tenfold gradient would multiply $gR^2/h$ by ten to 3.3. The disc would remain below the dome-to-roll threshold, but the small-deflection result would no longer hold. The ratio of dislocation work to line energy would also rise tenfold, to about 7 or 9 with the two sets of constants, so a coherent layer would no longer be favoured. Release is also assumed rather than shown. The bottom of this disc is pure germanium, so it cannot be etched selectively from a germanium substrate. A sacrificial layer or a transfer step is needed, and that may bring strain and dislocations of its own. If an undercut disc stays attached to a central post, the free-standing assumption fails. The post holds the material above it flat, an effect not sized here, so the numbers apply to a fully released disc. The numerical output below lists the main inputs and results.

## Computed values

```
TESTS
3D block: curvature/gradient, x and y: 1.00000000 1.00000000
3D block: energy left / unrelaxed energy: 1.3e-28
linear+parabolic profile: curvature/gradient: 1.000000
parabolic part: energy / plate formula: 0.99893
membrane energy coefficient times 384: 1.00000000
curvature loss at gR^2/h = 0.1: plate 4.5552e-04, cubic law 4.5584e-04
curvatures*R^2/h, 3% below change: 3.488 3.488
curvatures*R^2/h, 3% above change: 4.532 2.780
EXAMPLE INPUTS (material data rough)
thickness: 200 nm;  disc radius: 3.0 um
Sn fraction, bottom to top: 0 to 0.01
lattice parameters Ge, Sn: 0.566 0.649 nm
C11, C12, C44: 130 48 67 GPa
EXAMPLE RESULTS
lattice parameter bottom, middle, top: 0.566000 0.566415 0.566830 nm
misfit across plate: 0.1465 %
gradient = curvature: 7.3268e-06 1/nm = 7.327 1/mm
radius of curvature: 136.5 um
edge deflection: 32.97 nm;  edge slope: 0.0220 rad
Young modulus <100>: 104.1 GPa;  Poisson ratio: 0.2697
biaxial modulus: 142.6 GPa
face stress if held flat: +/- 104.4 MPa
NEGLECTED EFFECTS
gR^2/h: 0.3297;  (gR^2/4h)^2: 0.00679
curvature loss, nonlinear plate: 0.4854 %
curvature loss, cubic law: 0.4890 %
basis shift of curvature ratio, 5 to 7 terms: 1.5e-11
leading loss, isotropic / cubic crystal: 0.496 / 0.566 %
membrane stress centre, edge hoop: 3.14 -6.29 MPa
dome-to-roll: gR^2/h = 5.592, radius 12.35 um
lattice bowing 0.004 nm: curvature change 4.77 %
profile sag 5% of misfit: largest stress 6.96 MPa
surface-stress difference 0.1 N/m: curvature change 1.44 %
thermal change over 300 K (1e-6/K): 2.0e-01 %
dislocation work / line energy before release: 0.87
```
